# Does falling mobility in shorter high-k transistors prove extra defects?: test program

```python
"""Apparent mobility of a short transistor with a FIXED mean free path.

Result under test (one parabolic 2D subband, small drain bias):
    1/mu_app = 1/mu_0 + 1/mu_B
    mu_B = L * q*v_T/(2kT) * F_{-1/2}(eta)/F_0(eta),  mu_0 = mu_B*lambda/L
L: channel length; lambda: backscattering mean free path; n_s: sheet density;
v_T = sqrt(2kT/(pi m)); F_j: normalized Fermi integrals; eta: reduced Fermi
level; T = lambda/(lambda+L): transmission. SI units are used internally.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
eps0, nm = const.epsilon_0, 1e-9
temp, n_s, mfp = 300.0, 5e16, 12 * nm
m_t, m_l, valleys = 0.19, 0.916, 2
mass, kT = m_t * m0, kB * temp
lengths = np.array([1000, 300, 100, 50, 30, 20]) * nm
L_short = lengths[-1]


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def fermi(j, eta):
    return float(mp.re(-mp.polylog(j + 1, -mp.exp(eta))))


def ballistic_slope(density, temperature):
    """Return mu_B/L, eta, v_T and the effective density of states."""
    thermal = kB * temperature
    dos = valleys * mass * thermal / (np.pi * hbar**2)
    eta = np.log(np.expm1(density / dos))
    v = np.sqrt(2 * thermal / (np.pi * mass))
    ratio = fermi(-0.5, eta) / fermi(0, eta)
    return q * v / (2 * thermal) * ratio, eta, v, dos


slope, eta, v_T, N2D = ballistic_slope(n_s, temp)
slope_nondeg = q * v_T / (2 * kT)
mu_0 = slope * mfp
mu_formula = 1 / (1 / mu_0 + 1 / (slope * lengths))

# Density and injected flux directly from a Cartesian k-space quadrature.
a, wa = gauss(0, 7, 80)
kx, ky = np.meshgrid(a, a, indexing="ij")
area = np.outer(wa, wa)
k_T = np.sqrt(2 * mass * kT) / hbar
prefactor = 2 * valleys * k_T**2 / (4 * np.pi**2)


def occupation(level):
    return 1 / (1 + np.exp(kx**2 + ky**2 - level))


def injected_flux(level):
    vx = hbar * k_T * kx / mass
    return prefactor * 2 * np.sum(area * vx * occupation(level))


n_direct = prefactor * 4 * np.sum(area * occupation(eta))
assert abs(n_direct / n_s - 1) < 1e-9
V_test = 1e-4
half = q * V_test / (2 * kT)
flux_difference = injected_flux(eta + half) - injected_flux(eta - half)


def chain_transmission(L, local_mfp, count=20000):
    """Solve the fluxes through many thin random reflectors."""
    dx = L / count
    x = (np.arange(count) + 0.5) * dx
    r = dx / local_mfp(x)
    size = 2 * count + 2
    ab = np.zeros((5, size))
    ab[2] = 1
    ab[3, 0:2 * count:2] = -r
    ab[4, 0:2 * count:2] = -(1 - r)
    ab[0, 3::2] = -(1 - r)
    ab[1, 3::2] = -r
    rhs = np.zeros(size)
    rhs[0] = 1
    return solve_banded((2, 2), ab, rhs)[2 * count], r.max()


mu_direct = []
for L, expected in zip(lengths, mu_formula):
    T_chain, r_max = chain_transmission(L, lambda x: np.full_like(x, mfp))
    value = T_chain * flux_difference * L / (n_direct * V_test)
    # A thin reflector of probability r has a relative error of order r.
    assert abs(value / expected - 1) < 1.2 * r_max + 1e-5
    mu_direct.append(value)

# Real extra scattering confined to both channel ends.
d_end, mfp_end = 5 * nm, 6 * nm
end_constant = 1 + 2 * d_end * (1 / mfp_end - 1 / mfp)
for L in (20 * nm, 50 * nm):
    T_end, r_max = chain_transmission(
        L, lambda x: np.where((x < d_end) | (x > L - d_end), mfp_end, mfp))
    assert abs(T_end * (end_constant + L / mfp) - 1) < 1.2 * r_max
    if L == 20 * nm:
        mu_end = slope * L * T_end

# Energy quadrature with E = kT*y^2; long-channel Boltzmann conductivity.
y, wy = gauss(0, 7, 160)


def occ(level):
    return 1 / (1 + np.exp(y**2 - level))


def F_zero(level):
    return np.logaddexp(0, level)


def F_half(level):
    return np.sum(wy * 2 * y**2 * occ(level)) * 2 / np.sqrt(np.pi)


def F_minus(level):
    f = occ(level)
    return np.sum(wy * 2 * y**2 * f * (1 - f)) * 2 / np.sqrt(np.pi)


f_eq = occ(eta)
window = f_eq * (1 - f_eq)
speed = y * np.sqrt(2 * kT / mass)
tau = 2 * mfp / (np.pi * speed)
sigma = q**2 * N2D / kT * np.sum(wy * 2 * y * window * speed**2 * tau / 2)
assert abs(sigma / (q * n_s) / mu_0 - 1) < 1e-8

# Full angular Boltzmann slab: isotropic elastic scattering in 2D.
theta, wt = gauss(0, np.pi / 2, 800)


def Ki2(x):
    x = np.atleast_1d(x)
    return np.exp(-x[:, None] / np.cos(theta)) @ (wt * np.cos(theta))


def slab_transmission(depth, cells=240):
    """Depth is L divided by the distance v*tau between collisions."""
    h = depth / cells
    K = Ki2(np.arange(cells + 1) * h)
    pair = np.empty(cells)
    pair[0] = 2 * (K[1] - 1 + h * np.pi / 2)
    pair[1:] = K[:-2] - 2 * K[1:-1] + K[2:]
    index = np.arange(cells)
    matrix = pair[np.abs(index[:, None] - index)] / (np.pi * h)
    escape = K[:-1] - K[1:]
    phi = np.linalg.solve(np.eye(cells) - matrix, escape / (np.pi * h))
    return K[-1] + phi @ escape[::-1]


thick_slope = (1 / slab_transmission(20) - 1 / slab_transmission(10)) / 10
assert abs(thick_slope * np.pi / 2 - 1) < 3e-3
scan = np.geomspace(0.1, 30, 14)
angular = np.array([slab_transmission(s * np.pi / 2) * (1 + s) - 1
                    for s in scan])
assert np.max(np.abs(angular)) < 0.05
T20, T50 = [slab_transmission(L * np.pi / (2 * mfp))
            for L in (20 * nm, 50 * nm)]
mu_difference = slope * 30 * nm / (1 / T50 - 1 / T20)
assert abs(mu_difference / mu_0 - 1) < 0.03

# Energy-dependent mean free path (constant tau), same long-channel mobility.
weight = wy * 2 * y**2 * window
weight /= weight.sum()
mfp_E = mfp * y / np.sum(weight * y)
energy_ratio = (np.sum(weight * mfp_E * L_short / (mfp_E + L_short))
                * (mfp + L_short) / (mfp * L_short))
assert energy_ratio < 1

# Mode counting, then higher subbands in a triangular silicon well, for a
# channel along <110>. A self-consistent well at the same electron and depletion
# densities has a smaller lowest-subband share and a larger shift of mu_B/L.


def mode_slope(bands, level):
    """Bands hold valley number, transverse mass, density mass, energy/kT."""
    G, n = 0.0, 0.0
    for g, my, md, energy in bands:
        modes = g * np.sqrt(2 * my * m0 * kT) / (np.pi * hbar)
        G += (2 * q**2 / const.h * modes * np.sqrt(np.pi) / 2
              * F_minus(level - energy))
        n += g * md * m0 * kT / (np.pi * hbar**2) * F_zero(level - energy)
    return G / (q * n), n


single, _ = mode_slope([(2, m_t, m_t, 0.0)], eta)
assert abs(single / slope - 1) < 1e-8
m_avg, m_dif = (m_l + m_t) / 2, (m_l - m_t) / 2
inverse = np.linalg.inv(np.array([[m_avg, m_dif], [m_dif, m_avg]]))
ang = (np.arange(40000) + 0.5) * 2 * np.pi / 40000
unit = np.array([np.cos(ang), np.sin(ang)])
curv = np.sum(unit * (inverse @ unit), axis=0)
projected = np.mean(np.abs((inverse @ unit)[0]) / curv**1.5) * np.pi
assert abs(projected / (2 * np.sqrt(m_avg)) - 1) < 1e-5

field = 5e7
airy = -ai_zeros(4)[0]


def well(mz):
    return airy * (hbar**2 * q**2 * field**2 / (2 * mz * m0))**(1 / 3) / kT


low, high = well(m_l), well(m_t)
bands = [(2, m_t, m_t, e - low[0]) for e in low]
bands += [(4, m_avg, np.sqrt(m_l * m_t), e - low[0]) for e in high]
level = brentq(lambda z: mode_slope(bands, z)[1] - n_s, -10, 10)
slope_multi = mode_slope(bands, level)[0]
lowest_share = N2D * F_zero(level) / n_s

# Nonparabolic band E(1+alpha E) = hbar^2 k^2/(2m), at fixed density.
# Only in-plane kinetic energy is counted; including the kinetic energy of
# confinement makes the shift larger.
alpha = 0.5
akT = alpha * kT / q
level_np = brentq(lambda z: N2D * np.sum(
    wy * 2 * y * (1 + 2 * akT * y**2) * occ(z)) - n_s, -10, 10)
f_np = occ(level_np)
nonpar = (np.sum(wy * 2 * y**2 * np.sqrt(1 + akT * y**2) * f_np * (1 - f_np))
          / np.sum(wy * 2 * y**2 * window))

# Finite drain bias in a ballistic channel, total density held fixed.
V_D = 0.05
u = q * V_D / kT
source = brentq(lambda z: F_zero(z) + F_zero(z - u) - 2 * F_zero(eta), -10, 20)
bias_ratio = (F_half(source) - F_half(source - u)) / (u * F_minus(eta))

# Nondegenerate thermal tunnelling: transmission of an unbounded inverted
# parabola, with the curvature of a barrier that falls to its base at the
# channel ends. A barrier that really stops there gives a somewhat larger shift.
barrier = 0.1 * q
hw = hbar * np.sqrt(8 * barrier / mass) / L_short
tunnel = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e * kT / hw)),
              -barrier / kT, 30, epsabs=1e-11, limit=200)[0]
x_t = hw / (2 * kT)
assert abs(tunnel / (x_t / np.sin(x_t)) - 1) < 1e-3

R_ball = 1 / (q * n_s * slope)
R_series = 150e-6
mu_raw = L_short / (q * n_s * (R_ball * (1 + L_short / mfp) + R_series))
slope_hot = ballistic_slope(n_s, 358.0)[0]
n_dep = 11.7 * eps0 * field / q - n_s / 2
field_ox = q * (n_s + n_dep) / (3.9 * eps0)
rate_false = q / (mass * slope * L_short)
rate_nondeg = q / (mass * slope_nondeg * L_short)
assert abs(rate_nondeg / (np.pi * v_T / L_short) - 1) < 1e-12

print(f"temperature {temp:.0f} K; density {n_s/1e4:.2e} cm^-2")
print(f"mass {m_t:.2f} m_e; valleys {valleys}; mean free path {mfp/nm:.1f} nm")
print(f"thermal energy kT {kT/q*1e3:.2f} meV")
print(f"density of states N_2D {N2D/1e4:.3e} cm^-2")
print(f"reduced Fermi level eta {eta:.4f}")
print(f"thermal injection velocity v_T {v_T*100:.3e} cm/s")
print(f"degeneracy factor F_-1/2/F_0 {slope/slope_nondeg:.4f}")
print(f"mu_B/L nondegenerate {slope_nondeg*1e4*nm:.2f} cm2/Vs per nm")
print(f"mu_B/L with degeneracy {slope*1e4*nm:.2f} cm2/Vs per nm")
print(f"long-channel mobility mu_0 {mu_0*1e4:.1f} cm2/Vs")
print("L nm | T | mu_B | mu_app formula | mu_app direct (cm2/Vs)")
for L, mu, direct in zip(lengths, mu_formula, mu_direct):
    print(f"{L/nm:.0f} | {mfp/(mfp+L):.4f} | {slope*L*1e4:.1f}"
          f" | {mu*1e4:.1f} | {direct*1e4:.1f}")
print(f"false defect rate at 20 nm {rate_false/1e12:.2f} ps^-1")
print(f"same, nondegenerate pi*v_T/L {rate_nondeg/1e12:.2f} ps^-1")
print(f"true rate q/(m mu_0) {q/(mass*mu_0)/1e12:.2f} ps^-1")
print(f"ballistic resistance x width {R_ball*1e6:.1f} ohm um")
print(f"damaged ends: {d_end/nm:.0f} nm each, path {mfp_end/nm:.0f} nm")
print(f"damaged ends: 1/L slope ratio to ballistic {end_constant:.3f}")
print(f"damaged ends: mu_app at 20 nm {mu_end*1e4:.1f} cm2/Vs")
print(f"2D Boltzmann: mobility from dR/dL, 20-50 nm {mu_difference*1e4:.1f} cm2/Vs")
print(f"2D Boltzmann: mu_app at 20 nm {slope*L_short*T20*1e4:.1f} cm2/Vs")
worst = np.argmax(np.abs(angular))
print(f"largest angular shift {100*angular[worst]:.2f} % at L/lambda {scan[worst]:.2f}")
print(f"constant-tau shift at 20 nm {100*(energy_ratio-1):.2f} %")
print(f"well field {field/1e8:.2f} MV/cm; lowest subband share {100*lowest_share:.1f} %")
print(f"first fourfold level above lowest {(high[0]-low[0])*kT/q*1e3:.1f} meV")
print(f"multisubband mu_B/L {slope_multi*1e4*nm:.2f} cm2/Vs per nm")
print(f"multisubband shift of mu_B/L {100*(slope_multi/slope-1):.1f} %")
print(f"nonparabolic shift ({alpha:.1f} /eV) of mu_B/L {100*(nonpar-1):.2f} %")
print(f"ballistic current shift at {V_D*1e3:.0f} mV {100*(bias_ratio-1):.2f} %")
print(f"unbounded-parabola tunnelling shift, {barrier/q:.1f} eV barrier, 20 nm {100*(tunnel-1):.2f} %")
print(f"series resistance x width {R_series*1e6:.0f} ohm um")
print(f"uncorrected mu_app at 20 nm {mu_raw*1e4:.1f} cm2/Vs")
print(f"mu_B/L at 358 K {slope_hot*1e4*nm:.2f} cm2/Vs per nm")
print(f"depletion density {n_dep/1e4:.2e} cm^-2")
print(f"SiO2 interlayer field {field_ox/1e8:.2f} MV/cm")
print("all assertions hold")
```

Running it gives:

```
temperature 300 K; density 5.00e+12 cm^-2
mass 0.19 m_e; valleys 2; mean free path 12.0 nm
thermal energy kT 25.85 meV
density of states N_2D 4.104e+12 cm^-2
reduced Fermi level eta 0.8679
thermal injection velocity v_T 1.234e+07 cm/s
degeneracy factor F_-1/2/F_0 0.7947
mu_B/L nondegenerate 23.87 cm2/Vs per nm
mu_B/L with degeneracy 18.97 cm2/Vs per nm
long-channel mobility mu_0 227.7 cm2/Vs
L nm | T | mu_B | mu_app formula | mu_app direct (cm2/Vs)
1000 | 0.0119 | 18971.8 | 225.0 | 224.0
300 | 0.0385 | 5691.5 | 218.9 | 218.6
100 | 0.1071 | 1897.2 | 203.3 | 203.2
50 | 0.1935 | 948.6 | 183.6 | 183.6
30 | 0.2857 | 569.2 | 162.6 | 162.6
20 | 0.3750 | 379.4 | 142.3 | 142.3
false defect rate at 20 nm 24.40 ps^-1
same, nondegenerate pi*v_T/L 19.39 ps^-1
true rate q/(m mu_0) 40.66 ps^-1
ballistic resistance x width 65.8 ohm um
damaged ends: 5 nm each, path 6 nm
damaged ends: 1/L slope ratio to ballistic 1.833
damaged ends: mu_app at 20 nm 108.4 cm2/Vs
2D Boltzmann: mobility from dR/dL, 20-50 nm 227.7 cm2/Vs
2D Boltzmann: mu_app at 20 nm 140.1 cm2/Vs
largest angular shift -2.19 % at L/lambda 0.58
constant-tau shift at 20 nm -2.63 %
well field 0.50 MV/cm; lowest subband share 70.0 %
first fourfold level above lowest 75.8 meV
multisubband mu_B/L 19.91 cm2/Vs per nm
multisubband shift of mu_B/L 4.9 %
nonparabolic shift (0.5 /eV) of mu_B/L -1.28 %
ballistic current shift at 50 mV -5.97 %
unbounded-parabola tunnelling shift, 0.1 eV barrier, 20 nm 5.18 %
series resistance x width 150 ohm um
uncorrected mu_app at 20 nm 76.7 cm2/Vs
mu_B/L at 358 K 17.97 cm2/Vs per nm
depletion density 7.33e+11 cm^-2
SiO2 interlayer field 2.66 MV/cm
all assertions hold
```
